# Sampling Sputtered-Atom Energies from a Sharply Cut Thompson Distribution: a program that tests the result

```python
# Result under test: energies E = U*s/(1-s), s = s_m*sqrt(u), u uniform on (0,1),
# follow the Thompson flux density f(E) ~ E/(E+U)^3 cut sharply at E_m, and
# their median is U*E_m/((sqrt(2)-1)*E_m + sqrt(2)*U).
# U: surface binding energy, E_m: cutoff energy, s_m = E_m/(E_m+U); all in eV.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(20240611)
ROOT2 = np.sqrt(2.0)


def draw_energy(u, binding, cutoff):
    s = np.sqrt(u) * cutoff / (cutoff + binding)
    return binding * s / (1.0 - s)


def median_formula(binding, cutoff):
    return binding * cutoff / ((ROOT2 - 1) * cutoff + ROOT2 * binding)


def mean_formula(binding, cutoff):
    x = cutoff / binding
    bracket = np.log(1 + x) + 2 / (1 + x) - 0.5 / (1 + x) ** 2 - 1.5
    return 2 * binding * bracket * ((1 + x) / x) ** 2


def integral(func, low, high):
    return quad(func, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def quadrature_median(shape, cutoff):
    half = 0.5 * integral(shape, 0, cutoff)
    return brentq(lambda e: integral(shape, 0, e) - half,
                  1e-6 * cutoff, cutoff, xtol=1e-13, rtol=1e-12)


def quadrature_mean(shape, cutoff):
    return (integral(lambda e: e * shape(e), 0, cutoff)
            / integral(shape, 0, cutoff))


# Inputs: rough typical values for argon sputtering of copper
mass_ion, mass_target = 39.95, 63.55
ion_energy, U = 500.0, 3.5
transfer = 4 * mass_ion * mass_target / (mass_ion + mass_target) ** 2
max_recoil = transfer * ion_energy
E_m = max_recoil - U
s_m = E_m / (E_m + U)


def thompson(e):
    return e / (e + U) ** 3


# Largest energy transfer: elastic head-on collision from conservation laws
v_target = 2 * mass_ion / (mass_ion + mass_target)
v_ion = (mass_ion - mass_target) / (mass_ion + mass_target)
assert abs(mass_ion * v_ion + mass_target * v_target - mass_ion) < 1e-10
assert abs(mass_target * v_target**2 / mass_ion - transfer) < 1e-12

# Median and mean formulas against quadrature of the density
norm = integral(thompson, 0, E_m)
exact_median = median_formula(U, E_m)
exact_mean = mean_formula(U, E_m)
number_median = quadrature_median(thompson, E_m)
assert abs(number_median / exact_median - 1) < 1e-8
assert abs(quadrature_mean(thompson, E_m) / exact_mean - 1) < 1e-8
for cutoff in (0.1 * U, U, 10 * U, 1000 * U):
    ratio = quadrature_median(thompson, cutoff) / median_formula(U, cutoff)
    assert abs(ratio - 1) < 1e-8
small = 1e-4 * U
assert abs(quadrature_median(thompson, small) * ROOT2 / small - 1) < 1e-4
uncut_median = (1 + ROOT2) * U
assert abs(quadrature_median(thompson, 1e5 * U) / uncut_median - 1) < 1e-4
peak = minimize_scalar(lambda e: -thompson(e), bounds=(0, E_m),
                       method="bounded", options={"xatol": 1e-9}).x
assert abs(peak - U / 2) < 1e-4

# Inversion at chosen u: integrate the density up to the returned energy
chosen_u = (0.10, 0.25, 0.50, 0.90, 0.99)
chosen_e = [draw_energy(u, U, E_m) for u in chosen_u]
for u, e in zip(chosen_u, chosen_e):
    assert abs(integral(thompson, 0, e) / norm - u) < 1e-8

# Random sample: bound, median, mean and cumulative function at test energies
N = 1_000_000
sample = draw_energy(rng.random(N), U, E_m)
density_at_median = thompson(number_median) / norm


def median_error(count):
    return 0.5 / (density_at_median * np.sqrt(count))


assert sample.min() >= 0 and sample.max() <= E_m * (1 + 1e-12)
assert abs(np.median(sample) - number_median) < 4 * median_error(N)
mean_error = sample.std() / np.sqrt(N)
assert abs(sample.mean() - exact_mean) < 4.5 * mean_error
ordered = np.sort(sample)
test_energies = np.geomspace(0.1, 0.99 * E_m, 40)
cdf_gap = max(abs(np.searchsorted(ordered, e) / N
                  - integral(thompson, 0, e) / norm) for e in test_energies)
assert cdf_gap < 1.95 / np.sqrt(N)

# Standard-error law for the sample median, from repeated batches
batch_size, batches = 1001, 2000
batch_draws = draw_energy(rng.random((batches, batch_size)), U, E_m)
batch_spread = np.median(batch_draws, axis=1).std(ddof=1)
assert abs(batch_spread / median_error(batch_size) - 1) < 0.08

# Independent road: inner recoils with 1/E'^2 flux cross a planar barrier
inner_count = 2_000_000
inner = U / (1 - rng.random(inner_count) * (1 - U / max_recoil))
cos2_inner = rng.random(inner_count)      # flux-weighted isotropic directions
escaped = inner * cos2_inner > U
outer = inner[escaped] - U
cos2_outer = (inner[escaped] * cos2_inner[escaped] - U) / outer
cascade_median = np.median(outer)
assert abs(cascade_median - exact_median) < 4 * median_error(outer.size)
for part in (outer < exact_median, outer >= exact_median):
    values = cos2_outer[part]
    assert abs(values.mean() - 0.5) < 4 / np.sqrt(12 * values.size)
    assert abs((values**2).mean() - 1 / 3) < 4 * np.sqrt(4 / 45 / values.size)

# Discarding against clipping of draws from the uncut distribution
root_u = np.sqrt(rng.random(N))
uncut = U * root_u / (1 - root_u)
kept = uncut[uncut <= E_m]
discard_fraction = 1 - kept.size / N
lost = 1 - s_m**2
assert abs(discard_fraction - lost) < 4 * np.sqrt(lost * (1 - lost) / N)
kept_median = np.median(kept)
clipped_median = np.median(np.minimum(uncut, E_m))
assert abs(kept_median - exact_median) < 4 * median_error(kept.size)
assert abs(clipped_median - uncut_median) < 4.5 * median_error(N)
assert clipped_median - exact_median > 5 * median_error(N)
needed = (5 * median_error(1) / (uncut_median - exact_median)) ** 2


# Effects left out of the model
def rolled_off(e):
    return thompson(e) * max(0.0, 1 - np.sqrt((e + U) / max_recoil))


def other_exponent(e):
    return e / (e + U) ** (3 - 2 * 0.2)


roll_median = quadrature_median(rolled_off, E_m)
roll_mean = quadrature_mean(rolled_off, E_m)
exponent_median = quadrature_median(other_exponent, E_m)
high_U_median = median_formula(1.1 * U, max_recoil - 1.1 * U)
pressure_mtorr, gas_temp, distance_mm, cross_nm2 = 3.0, 300.0, 70.0, 0.2
gas_density = (pressure_mtorr * 1e-3 * constants.torr
               / (constants.k * gas_temp))
free_path_mm = 1e3 / (gas_density * cross_nm2 * 1e-18)
uncollided = np.exp(-distance_mm / free_path_mm)

print(f"ion mass, target mass: {mass_ion}, {mass_target} u")
print(f"ion energy: {ion_energy:.0f} eV; binding energy U: {U} eV")
print(f"energy transfer factor: {transfer:.4f}")
print(f"largest recoil energy: {max_recoil:.2f} eV")
print(f"cutoff E_m: {E_m:.2f} eV; s_m: {s_m:.5f}")
print(f"most probable energy: {peak:.3f} eV")
for u, e in zip(chosen_u, chosen_e):
    print(f"draw u = {u:.2f}: s = {s_m*np.sqrt(u):.5f}, E = {e:.3f} eV")
print(f"exact median, formula: {exact_median:.5f} eV")
print(f"exact median, quadrature: {number_median:.5f} eV")
print(f"median without cutoff: {uncut_median:.5f} eV")
print(f"density at median: {density_at_median:.5f} per eV")
for count in (1000, 10_000, 100_000, N):
    med = np.median(sample[:count])
    print(f"N = {count}: sampled median {med:.4f} eV, "
          f"deviation {med-exact_median:+.4f} eV, "
          f"standard error {median_error(count):.4f} eV")
print(f"last shift, N = 100000 to {N}: "
      f"{np.median(sample)-np.median(sample[:100_000]):+.4f} eV")
print(f"largest gap in cumulative function at test energies: {cdf_gap:.5f}")
print(f"allowed gap in cumulative function: {1.95/np.sqrt(N):.5f}")
print(f"batches: {batches} of {batch_size} draws")
print(f"batch median spread: {batch_spread:.4f} eV; "
      f"predicted {median_error(batch_size):.4f} eV")
print(f"exact mean: {exact_mean:.3f} eV; sampled {sample.mean():.3f} eV, "
      f"standard error {mean_error:.3f} eV")
print(f"barrier simulation: {outer.size} escaped of {inner_count}, "
      f"median {cascade_median:.4f} eV")
print(f"discarded fraction: exact {lost:.5f}, sampled {discard_fraction:.5f}")
print(f"median after discarding: {kept_median:.4f} eV")
print(f"median after clipping: {clipped_median:.4f} eV")
print(f"draws for expected clipping shift of 5 standard errors: {needed:.0f}")
for energy in (100.0, 200.0, 500.0, 1000.0):
    top = transfer * energy - U
    print(f"ion {energy:.0f} eV: cutoff {top:.1f} eV, median "
          f"{median_formula(U, top):.3f} eV, mean {mean_formula(U, top):.2f} eV")
print(f"gradual roll-off: median {roll_median:.3f} eV, "
      f"mean {roll_mean:.2f} eV")
print(f"roll-off change: median {100*(roll_median/exact_median-1):+.1f} %, "
      f"mean {100*(roll_mean/exact_mean-1):+.1f} %")
print(f"cascade exponent m = 0.2: median {exponent_median:.3f} eV, "
      f"change {100*(exponent_median/exact_median-1):+.1f} %")
print(f"U raised by 10 %: median {high_U_median:.3f} eV, "
      f"change {100*(high_U_median/exact_median-1):+.1f} %")
print(f"gas: {pressure_mtorr} mTorr, {gas_temp:.0f} K, "
      f"cross-section {cross_nm2} nm2, path {distance_mm:.0f} mm")
print(f"mean free path: {free_path_mm:.1f} mm; "
      f"uncollided fraction: {uncollided:.3f}")
print("checks complete")
```

Running it gives:

```
ion mass, target mass: 39.95, 63.55 u
ion energy: 500 eV; binding energy U: 3.5 eV
energy transfer factor: 0.9480
largest recoil energy: 474.00 eV
cutoff E_m: 470.50 eV; s_m: 0.99262
most probable energy: 1.750 eV
draw u = 0.10: s = 0.31389, E = 1.601 eV
draw u = 0.25: s = 0.49631, E = 3.449 eV
draw u = 0.50: s = 0.70189, E = 8.240 eV
draw u = 0.90: s = 0.94168, E = 56.512 eV
draw u = 0.99: s = 0.98764, E = 279.684 eV
exact median, formula: 8.24046 eV
exact median, quadrature: 8.24046 eV
median without cutoff: 8.44975 eV
density at median: 0.03618 per eV
N = 1000: sampled median 8.8209 eV, deviation +0.5804 eV, standard error 0.4371 eV
N = 10000: sampled median 8.5064 eV, deviation +0.2660 eV, standard error 0.1382 eV
N = 100000: sampled median 8.2086 eV, deviation -0.0319 eV, standard error 0.0437 eV
N = 1000000: sampled median 8.2313 eV, deviation -0.0092 eV, standard error 0.0138 eV
last shift, N = 100000 to 1000000: +0.0227 eV
largest gap in cumulative function at test energies: 0.00062
allowed gap in cumulative function: 0.00195
batches: 2000 of 1001 draws
batch median spread: 0.4312 eV; predicted 0.4368 eV
exact mean: 24.320 eV; sampled 24.319 eV, standard error 0.050 eV
barrier simulation: 992485 escaped of 2000000, median 8.2283 eV
discarded fraction: exact 0.01471, sampled 0.01487
median after discarding: 8.2395 eV
median after clipping: 8.4518 eV
draws for expected clipping shift of 5 standard errors: 109024
ion 100 eV: cutoff 91.3 eV, median 7.472 eV, mean 14.13 eV
ion 200 eV: cutoff 186.1 eV, median 7.940 eV, mean 18.37 eV
ion 500 eV: cutoff 470.5 eV, median 8.240 eV, mean 24.32 eV
ion 1000 eV: cutoff 944.5 eV, median 8.344 eV, mean 28.98 eV
gradual roll-off: median 7.031 eV, mean 16.50 eV
roll-off change: median -14.7 %, mean -32.1 %
cascade exponent m = 0.2: median 15.355 eV, change +86.3 %
U raised by 10 %: median 9.042 eV, change +9.7 %
gas: 3.0 mTorr, 300 K, cross-section 0.2 nm2, path 70 mm
mean free path: 51.8 mm; uncollided fraction: 0.259
checks complete
```
